# Anderson's chemical pseudopotential and the non-Hermitian secular equation

A tight-binding model describes a band with one orbital per site. If orbitals on different sites overlap, the model's energies follow from $\det(\mathbf H-E\,\mathbf S)=0$, which contains a Hamiltonian matrix and an overlap matrix. The derivation below gives a choice of orbitals for which the energies follow from a single matrix $\mathbf D$ and are eigenvalues of the full Hamiltonian. This matrix need not be Hermitian, yet its eigenvalues are real. The orbitals are then constructed for two unequal delta-function wells, taken as a model of two thin attractive layers in a semiconductor.

## 1. Premises and conventions

**P1. Hamiltonian.** One electron, with spin ignored, moves in the field of a finite number $N$ of sites:

$$\hat H=\hat T+\sum_{a=1}^{N}V_a . \tag{1}$$

Here $\hat T$ is the kinetic energy and $V_a$ is the real potential of site $a$. The operator $\hat H$ is self-adjoint.

**P2. Orbitals.** Each site carries one orbital $\phi_a$ in the domain of $\hat H$, normalised so that $\langle\phi_a|\phi_a\rangle=1$. Together the orbitals solve Eq. (5) below. They need not be orthogonal.

**P3. Independence.** The $N$ orbitals are linearly independent.

**P4. Band.** Below some energy $E_c$ the spectrum of $\hat H$ consists of $N$ eigenvalues, counted with multiplicity. The space spanned by their eigenfunctions is called the band.

The bracket $\langle f|g\rangle$ is the integral of $f^*g$ over all space. Matrices and column vectors are bold, the first index labels the row, and a dagger denotes the conjugate transpose. The Hamiltonian and overlap matrices are

$$H_{ab}=\langle\phi_a|\hat H|\phi_b\rangle,\qquad S_{ab}=\langle\phi_a|\phi_b\rangle . \tag{2}$$

Both are Hermitian, the first by P1 and the second by the symmetry of the bracket. For any column $\mathbf c$ of coefficients,

$$\mathbf c^\dagger\mathbf S\,\mathbf c=\Big\|\sum_a c_a\phi_a\Big\|^2 . \tag{3}$$

By P3 the right side is positive unless $\mathbf c=0$. Hence $\mathbf S$ is positive definite and has an inverse.

## 2. The orbital equation

Consider the orbital of site $a$ and the potential of another site $b$. Because $\phi_b$ is normalised, $\hat P_b=|\phi_b\rangle\langle\phi_b|$ is the projector onto $\phi_b$. It splits the function $V_b\phi_a$ into a part along $\phi_b$ and a remainder:

$$V_b\phi_a=\phi_b\,\langle\phi_b|V_b|\phi_a\rangle+(1-\hat P_b)V_b\phi_a . \tag{4}$$

The first part is a multiple of a function that is already in the basis, so a matrix element can represent it. The remainder is orthogonal to $\phi_b$, since $\langle\phi_b|(1-\hat P_b)=0$. Anderson's construction lets this remainder shape the orbital and leaves the first part to the matrix. The orbitals are defined by

$$\Big[\hat T+V_a+\sum_{b\ne a}(1-\hat P_b)V_b\Big]\phi_a=\varepsilon_a\phi_a ,\qquad a=1,\dots,N. \tag{5}$$

The operator $(1-\hat P_b)V_b$ is the **chemical pseudopotential** of site $b$. Without these terms, Eq. (5) would be the Schrödinger equation of the isolated site $a$.

Two features of the definition matter below. First, the adjoint of $(1-\hat P_b)V_b$ is $V_b(1-\hat P_b)$, which is a different operator unless $\hat P_b$ and $V_b$ commute. We therefore make no assumption that $\varepsilon_a$ is real. Second, the equation for $\phi_a$ contains the other orbitals through their projectors. The $N$ equations are coupled and nonlinear, and P2 asks for a self-consistent solution of the whole set.

## 3. Derivation

### Step 1. The Hamiltonian maps the orbitals into their own span

Write out the projectors in Eq. (5):

$$\Big[\hat T+V_a+\sum_{b\ne a}V_b\Big]\phi_a-\sum_{b\ne a}\phi_b\,\langle\phi_b|V_b|\phi_a\rangle=\varepsilon_a\phi_a .$$

By Eq. (1) the operator in square brackets is the full Hamiltonian, whichever site $a$ is chosen. Moving the second sum to the right gives

$$\hat H\phi_a=\sum_b\phi_b\,D_{ba}, \tag{6}$$

with

$$D_{aa}=\varepsilon_a,\qquad D_{ba}=\langle\phi_b|V_b|\phi_a\rangle\quad(b\ne a). \tag{7}$$

No term has been dropped. Equation (6) says that $\hat H$ turns each orbital into a combination of the same $N$ orbitals, with no component outside their span. A space with this property is called invariant under $\hat H$.

In Eq. (7) the potential carries the row index. Thus $D_{ba}$ contains $V_b$, whereas $D_{ab}$ contains $V_a$, and the definition does not force one element to be the complex conjugate of the other.

### Step 2. The secular equation

Take a combination $\psi=\sum_a c_a\phi_a$ with $\mathbf c\ne0$. By P3 it is not the zero function. Equation (6) and linearity give

$$(\hat H-E)\psi=\sum_b\phi_b\Big[\sum_a D_{ba}c_a-E\,c_b\Big]. \tag{8}$$

If every square bracket vanishes, $\psi$ solves the Schrödinger equation. Conversely, if $\psi$ solves it, P3 forces every square bracket to vanish. The equation $\hat H\psi=E\psi$ is therefore equivalent, within the span, to $\mathbf D\mathbf c=E\mathbf c$. A nonzero solution exists when

$$\det(\mathbf D-E\,\mathbf 1)=0, \tag{9}$$

where $\mathbf 1$ is the unit matrix. No overlap matrix appears, because we compared the coefficients of independent functions and took no inner product. Since Eq. (8) is an identity between functions, each root of Eq. (9) is an exact eigenvalue of $\hat H$.

### Step 3. The relation to the overlap matrix

Now take the inner product of Eq. (6) with $\phi_c$. The result is $H_{ca}=\sum_b S_{cb}D_{ba}$. Since $\mathbf S$ is invertible,

$$\mathbf H=\mathbf S\mathbf D,\qquad \mathbf D=\mathbf S^{-1}\mathbf H . \tag{10}$$

The product rule for determinants then gives

$$\det(\mathbf H-E\,\mathbf S)=\det\mathbf S\;\det(\mathbf D-E\,\mathbf 1).$$

The factor $\det\mathbf S$ is positive and independent of $E$, so the two secular equations have the same roots. The overlap is fully contained in $\mathbf D$: Eq. (7) delivers the product $\mathbf S^{-1}\mathbf H$ without a matrix inversion.

The diagonal element of $\mathbf H=\mathbf S\mathbf D$, with $S_{aa}=1$, gives a formula for the site energy:

$$\varepsilon_a=H_{aa}-\sum_{b\ne a}S_{ab}D_{ba}. \tag{11}$$

The site energy can thus be obtained either as the eigenvalue in Eq. (5) or as the mean energy of the orbital with an overlap correction.

### Step 4. The roots are real

By the spectral theorem, the positive definite matrix $\mathbf S$ has a Hermitian, invertible square root $\mathbf S^{1/2}$. Use it in a similarity transformation of $\mathbf D$ and insert Eq. (10):

$$\mathbf M=\mathbf S^{1/2}\,\mathbf D\,\mathbf S^{-1/2}=\mathbf S^{-1/2}\,\mathbf H\,\mathbf S^{-1/2}. \tag{12}$$

The last form equals its own conjugate transpose. Hence $\mathbf M$ has $N$ real eigenvalues $E_n$ and orthonormal eigenvectors $\mathbf z_n$. Similar matrices have the same characteristic polynomial, so the $E_n$ are the roots of Eq. (9). All roots are therefore real.

The columns $\mathbf c_n=\mathbf S^{-1/2}\mathbf z_n$ obey $\mathbf D\mathbf c_n=\mathbf S^{-1/2}\mathbf M\mathbf z_n=E_n\mathbf c_n$. They are independent, so $\mathbf D$ is diagonalisable even when roots coincide. The corresponding wave functions $\psi_n$ satisfy

$$\langle\psi_n|\psi_m\rangle=\mathbf c_n^\dagger\mathbf S\,\mathbf c_m=\mathbf z_n^\dagger\mathbf z_m=\delta_{nm}.$$

The overlap matrix, absent from Eq. (9), thus returns in the normalisation of the states.

### Step 5. The span is the band

Steps 2 and 4 show that the orbitals span $N$ orthonormal eigenfunctions of $\hat H$. They do not say which ones, and P4 supplies the criterion. Suppose that all roots of Eq. (9) lie below $E_c$. Then all $N$ eigenfunctions belong to the band. The band has dimension $N$, so they fill it, and the span of the orbitals is the band.

### Step 6. The converse

Let the $\phi_a$ be any normalised basis of the band. The band is spanned by eigenfunctions and is therefore invariant, so Eq. (6) holds with a unique matrix of coefficients. If its off-diagonal elements equal $\langle\phi_b|V_b|\phi_a\rangle$, Step 1 can be read backwards and gives Eq. (5), with $\varepsilon_a$ equal to the diagonal element. Solving Eq. (5) within the band thus amounts to imposing $N(N-1)$ conditions on a normalised basis. Section 5 uses this form of the problem.

### Result

Under P1 to P3, the orbitals of Eq. (5) span an invariant space of $\hat H$. The matrix of Eq. (7) equals $\mathbf S^{-1}\mathbf H$, and $\det(\mathbf D-E\,\mathbf 1)=0$ has $N$ real roots that are eigenvalues of $\hat H$. If P4 holds and the roots lie below $E_c$, they are the levels of the band. No step requires the overlaps to be small.

## 4. The asymmetry of the matrix

From Eq. (10), $\mathbf D^\dagger=\mathbf H\mathbf S^{-1}$. Hence $\mathbf D$ is Hermitian if and only if $\mathbf H$ and $\mathbf S$ commute. Whether or not they commute, the Hermiticity of $\mathbf H=\mathbf S\mathbf D$ gives

$$\mathbf S\mathbf D=\mathbf D^\dagger\mathbf S .$$

It follows that $(\mathbf S\mathbf c_n)^\dagger\mathbf D=(\mathbf D\mathbf c_n)^\dagger\mathbf S=E_n(\mathbf S\mathbf c_n)^\dagger$. The left eigenvectors of $\mathbf D$ are therefore $\mathbf S\mathbf c_n$, while the orbital coefficients of the wave functions are the right eigenvectors $\mathbf c_n$.

Now take two sites with real orbitals and write $s=S_{12}$. Positive definiteness means $|s|<1$. The off-diagonal elements of $\mathbf H=\mathbf S\mathbf D$ are $H_{12}=D_{12}+s\varepsilon_2$ and $H_{21}=s\varepsilon_1+D_{21}$. They are equal, so

$$D_{21}-D_{12}=s\,(\varepsilon_2-\varepsilon_1). \tag{13}$$

The asymmetry is the overlap times the difference of the site energies. Equation (9) becomes $(\varepsilon_1-E)(\varepsilon_2-E)=D_{12}D_{21}$, with upper and lower roots

$$E_{U,L}=\frac{\varepsilon_1+\varepsilon_2}{2}\pm\frac{\Delta}{2},\qquad \Delta^2=(\varepsilon_2-\varepsilon_1)^2+4D_{12}D_{21}. \tag{14}$$

Insert $4D_{12}D_{21}=(D_{12}+D_{21})^2-(D_{21}-D_{12})^2$ and use Eq. (13):

$$\Delta^2=(1-s^2)(\varepsilon_2-\varepsilon_1)^2+(D_{12}+D_{21})^2 . \tag{15}$$

Neither term is negative, which confirms Step 4 for two sites.

Equation (14) contains the off-diagonal elements through their product. When that product is positive, a symmetric tight-binding matrix with the same diagonal and the hopping element $-\sqrt{D_{12}D_{21}}$ has the same levels. Replacing both elements by their arithmetic mean instead raises $\Delta^2$ by $(D_{21}-D_{12})^2$.

## 5. Two unequal delta-function wells

### The model

Let an electron of constant effective mass $m$ move along the direction $x$ normal to two thin layers, with zero in-plane momentum. Energies are measured from the conduction-band edge of the host. The layers lie at $x_1=0$ and $x_2=d$ and are represented by $V_a=-g_a\delta(x-x_a)$:

$$\hat H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}-g_1\delta(x)-g_2\delta(x-d),\qquad g_1>g_2>0. \tag{16}$$

Define the inverse lengths $\kappa_a=mg_a/\hbar^2$. Wave functions are continuous, and integrating the Schrödinger equation across a well gives the jump in slope

$$\psi'(x_a^+)-\psi'(x_a^-)=-2\kappa_a\,\psi(x_a). \tag{17}$$

The projector terms in Eq. (5) are multiples of continuous functions and add nothing to this integral. Each orbital therefore obeys Eq. (17) at both wells.

For one well alone, Eq. (17) gives the normalised bound state and its energy:

$$u_a(x)=\sqrt{\kappa_a}\,e^{-\kappa_a|x-x_a|},\qquad e_a=-\frac{\hbar^2\kappa_a^2}{2m}. \tag{18}$$

### The band

For $E\ge0$ the solutions outside the wells are sinusoidal or linear and cannot be normalised. For $E=-\hbar^2k^2/2m$ with $k>0$, the general continuous solution that decays on both sides is

$$\psi(x)=A\,e^{-k|x|}+B\,e^{-k|x-d|}. \tag{19}$$

Its slope jumps by $-2kA$ at the first well and by $-2kB$ at the second. Equation (17) then requires

$$(k-\kappa_1)A=\kappa_1e^{-kd}B,\qquad (k-\kappa_2)B=\kappa_2e^{-kd}A. \tag{20}$$

These equations have a nonzero solution when their determinant vanishes:

$$f(k)=(k-\kappa_1)(k-\kappa_2)-\kappa_1\kappa_2e^{-2kd}=0. \tag{21}$$

We take the separation to satisfy

$$d>d_c=\frac12\Big(\frac1{\kappa_1}+\frac1{\kappa_2}\Big).$$

Then $f(0)=0$ and $f'(0)=2d\kappa_1\kappa_2-\kappa_1-\kappa_2>0$, so $f$ is positive just above zero. It is negative at $\kappa_2$ and at $\kappa_1$, and positive again at large $k$. There is thus a root $k_U$ between zero and $\kappa_2$, and a root $k_L$ above $\kappa_1$.

The third derivative, $f'''=8d^3\kappa_1\kappa_2e^{-2kd}$, is positive everywhere. By Rolle's theorem $f$ has at most three zeros, and one of them is $k=0$. The pair therefore has two bound states and no more, and P4 holds with $N=2$ and $E_c=0$. Their energies are $E_n=-\hbar^2k_n^2/2m$ for $n=L,U$, and $\Delta=E_U-E_L$.

The first of Eqs. (20) fixes the ratio $r_n=B_n/A_n$. For the norm, each exponential in Eq. (19) has the squared integral $1/k$, and their product has the integral $(d+1/k)e^{-kd}$. Hence

$$r_n=\frac{k_n-\kappa_1}{\kappa_1}e^{k_nd},\qquad \frac1{A_n^2}=\frac{1+r_n^2}{k_n}+2r_n\Big(d+\frac1{k_n}\Big)e^{-k_nd}. \tag{22}$$

Here $r_L>0$ and $r_U<0$. We choose the signs $A_L>0$ and $A_U<0$, which make both $B_n$ positive. By Eq. (20), the values of the eigenfunctions at the wells are

$$p_n=\psi_n(0)=\frac{k_nA_n}{\kappa_1},\qquad q_n=\psi_n(d)=\frac{k_nB_n}{\kappa_2}.$$

Both $q_n$ are positive.

### The orbitals

Following Step 6, write a normalised basis of the band with two real mixing coefficients $\alpha$ and $\beta$:

$$\phi_1=n_1(\psi_L+\alpha\psi_U),\qquad \phi_2=n_2(\psi_U+\beta\psi_L). \tag{23}$$

The eigenfunctions are orthonormal, so $n_1=(1+\alpha^2)^{-1/2}$, $n_2=(1+\beta^2)^{-1/2}$ and $s=n_1n_2(\alpha+\beta)$. The orbitals are independent when $\alpha\beta\ne1$, and then

$$\psi_L=\frac{\phi_1/n_1-\alpha\phi_2/n_2}{1-\alpha\beta},\qquad \psi_U=\frac{\phi_2/n_2-\beta\phi_1/n_1}{1-\alpha\beta}.$$

Applying $\hat H$ to Eq. (23) gives $\hat H\phi_1=E_L\phi_1+n_1\alpha\Delta\,\psi_U$ and $\hat H\phi_2=E_U\phi_2-n_2\beta\Delta\,\psi_L$. Substitute for $\psi_L$ and $\psi_U$ and read off the coefficients of Eq. (6):

$$\begin{aligned}\varepsilon_1&=E_L-\frac{\alpha\beta\Delta}{1-\alpha\beta}, & D_{12}&=-\frac{n_2}{n_1}\,\frac{\beta\Delta}{1-\alpha\beta},\\ D_{21}&=\frac{n_1}{n_2}\,\frac{\alpha\Delta}{1-\alpha\beta}, & \varepsilon_2&=E_U+\frac{\alpha\beta\Delta}{1-\alpha\beta}.\end{aligned} \tag{24}$$

The off-diagonal elements must also equal the integrals in Eq. (7). The delta functions reduce these to products of values at one point:

$$D_{21}=-g_2\,\phi_2(d)\,\phi_1(d),\qquad D_{12}=-g_1\,\phi_1(0)\,\phi_2(0). \tag{25}$$

Equating Eqs. (24) and (25) and clearing the denominators gives two conditions:

$$\alpha\Delta(1+\beta^2)+g_2(q_U+\beta q_L)(q_L+\alpha q_U)(1-\alpha\beta)=0, \tag{26}$$

$$\beta\Delta(1+\alpha^2)-g_1(p_L+\alpha p_U)(p_U+\beta p_L)(1-\alpha\beta)=0. \tag{27}$$

With the abbreviations $w=g_2(q_U+\beta q_L)$ and $v=\Delta(1+\beta^2)+w(q_U-\beta q_L)$, Eq. (26) is the quadratic $wq_U\beta\,\alpha^2-v\alpha-wq_L=0$. We take the root that stays finite as $\beta\to0$:

$$\alpha(\beta)=-\frac{2wq_L}{v+\sqrt{v^2+4w^2q_Lq_U\beta}}. \tag{28}$$

For $\beta\ge0$, both $w$ and the denominator are positive, so $\alpha(\beta)$ is continuous and negative. Then $1-\alpha\beta\ge1$, and P3 holds.

Call $G(\beta)$ the left side of Eq. (27) with Eq. (28) inserted. A zero of $G$ at positive $\beta$ satisfies both conditions, and by Step 6 it gives a self-consistent solution of Eq. (5).

For a separate evaluation of the site energies through Eq. (11), integration by parts gives the Hamiltonian matrix directly from the orbitals:

$$H_{ab}=\frac{\hbar^2}{2m}\int_{-\infty}^{\infty}\phi_a'\phi_b'\,dx-g_1\phi_a(0)\phi_b(0)-g_2\phi_a(d)\phi_b(d). \tag{29}$$

### Isolated-well orbitals for comparison

The function $u_1$ of Eq. (18) has no jump in slope at the second well, and $u_2$ has none at the first. They violate Eq. (17) there and so do not satisfy P2. To see the role of that premise, we insert them into Eqs. (25) and (11) all the same, marking the results with a superscript zero. Integrating $u_1u_2$ over the three regions separated by the wells gives

$$s^0=\frac{2\sqrt{\kappa_1\kappa_2}\,\big(\kappa_1e^{-\kappa_2d}-\kappa_2e^{-\kappa_1d}\big)}{\kappa_1^2-\kappa_2^2}.$$

With $b$ denoting the well other than $a$, the matrix elements are

$$D_{ba}^0=-g_b\sqrt{\kappa_1\kappa_2}\,e^{-\kappa_ad},\qquad \varepsilon_a^0=e_a-g_b\kappa_ae^{-2\kappa_ad}-s^0D_{ba}^0. \tag{30}$$

## 6. Numerical illustration

We assume an effective mass of 0.2 free-electron masses, well strengths $g_1$ = 0.2 eV nm and $g_2$ = 0.16 eV nm, and a separation $d$ = 6 nm. All four are assumed parameters, and the results belong to this model.

**Isolated wells.** The inverse lengths are $\kappa_1$ = 0.525 nm⁻¹ and $\kappa_2$ = 0.420 nm⁻¹. Equation (18) gives $e_1$ = -52.49 meV and $e_2$ = -33.60 meV. The critical separation is $d_c$ = 2.14 nm, which is less than $d$, so the pair has two bound states.

**Band.** Solving Eq. (21) and normalising with Eq. (22) gives:

| State $n$ | $k_n$ (nm⁻¹) | $E_n$ (meV) | $p_n$ (nm$^{-1/2}$) | $q_n$ (nm$^{-1/2}$) |
|---|---|---|---|---|
| $L$ | 0.5285 | -53.21 | 0.7033 | 0.1427 |
| $U$ | 0.4057 | -31.36 | -0.1985 | 0.6428 |

The splitting is $\Delta$ = 21.85 meV.

**Orbitals.** The function $G$ takes the values $G(0)$ = 29.2 meV and $G(1)$ = −62.9 meV. It is continuous and changes sign, so it has a zero in between, and a solution satisfying P2 and P3 exists. The root is $\beta$ = 0.3549, with $\alpha$ = -0.1674.

The orbitals are localised on their own wells. Their amplitude ratios are $\phi_1(d)/\phi_1(0)$ = 0.0476 and $\phi_2(0)/\phi_2(d)$ = 0.0737. These are smaller in magnitude than the corresponding ratios of the eigenfunctions, $q_L/p_L$ = 0.203 and $p_U/q_U$ = −0.309.

**Matrices.** Numerical integration of Eq. (29) gives $H_{11}$ = -52.62 meV, $H_{22}$ = -33.81 meV and $H_{12}$ = -12.67 meV. For the self-consistent orbitals, the next table takes the off-diagonal elements of $\mathbf D$ from Eq. (25) and the diagonal elements from Eq. (11). For the isolated-well orbitals it uses Eq. (30). The roots in both columns come from Eq. (14).

| Quantity | Self-consistent orbitals | Isolated-well orbitals |
|---|---|---|
| Overlap | 0.1742 | 0.2295 |
| $\varepsilon_1$ (meV) | -51.99 | -51.91 |
| $\varepsilon_2$ (meV) | -32.59 | -32.41 |
| $D_{21}$ (meV) | -3.61 | -3.22 |
| $D_{12}$ (meV) | -6.99 | -7.56 |
| Lower root (meV) | -53.21 | -53.09 |
| Upper root (meV) | -31.36 | -31.23 |

The isolated-well orbitals, which violate P2, give roots that lie above $E_L$ and $E_U$ by 0.13 meV and 0.13 meV.

**Asymmetry.** The self-consistent matrix is not symmetric: $D_{12}/D_{21}$ = 1.94. The difference $D_{21}-D_{12}$ is 3.38 meV, and $s(\varepsilon_2-\varepsilon_1)$ is 3.38 meV, as Eq. (13) requires. The symmetric hopping element that preserves the levels is $-\sqrt{D_{12}D_{21}}$ = −5.03 meV. The arithmetic mean would give the larger splitting 22.11 meV.

**Levels.** Discarding the overlap and diagonalising $\mathbf H$ alone gives -58.99 meV and -27.43 meV, which are not the levels of the pair. Diagonalising the non-symmetric matrix $\mathbf D$, also with no overlap matrix in the secular equation, gives -53.21 meV and -31.36 meV. These real roots coincide with those of $\det(\mathbf H-E\,\mathbf S)=0$ and with the bound-state energies from Eq. (21).